# Isotropic Exchange and the Moments of Magnetic Resonance Lines in Solids: verification in Python

```python
"""
Isotropic exchange and the moments of a magnetic resonance line.

Like spins:  H = Hd + Hex (frequency units),
  Hd  = sum_{j<k} b_jk (3 Ijz Ikz - Ij.Ik)   truncated dipolar coupling
  Hex = sum_{j<k} J_jk Ij.Ik                 isotropic exchange
Result under test:
  M2 does not depend on J;
  M4(J) = M4(0) + 3 |[Hex,Hd]|^2 / |Ix|^2,   |A|^2 = Tr(A^+ A).
Unlike spins I and S with well separated Larmor frequencies:
  S spins add S(S+1)/3 * sum_k (c_jk + J_jk)^2 to M2 of the I line,
  c_jk being the dipolar coefficient of Iz Sz.
Moments of clusters are taken from exact spectra (diagonalization).
"""
import numpy as np
from itertools import combinations
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import wofz


def spin_operators(spins):
    """List over sites of [Ix, Iy, Iz] in the product space."""
    dims = [int(round(2 * s + 1)) for s in spins]
    result = []
    for site, s in enumerate(spins):
        m = s - np.arange(dims[site])
        raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
        single = [(raising + raising.T) / 2,
                  (raising - raising.T) / 2j, np.diag(m)]
        left = np.eye(int(np.prod(dims[:site])))
        right = np.eye(int(np.prod(dims[site + 1:])))
        result.append([np.kron(np.kron(left, o), right) for o in single])
    return result


def scalar_product(a, b):
    return sum(a[i] @ b[i] for i in range(3))


def build_like(ops, b, J):
    """Dipolar and exchange Hamiltonians of a cluster of like spins."""
    zero = np.zeros_like(ops[0][0], dtype=complex)
    dipolar, exchange = zero.copy(), zero.copy()
    for j, k in combinations(range(len(ops)), 2):
        dot = scalar_product(ops[j], ops[k])
        dipolar += b[j, k] * (3 * ops[j][2] @ ops[k][2] - dot)
        exchange += J[j, k] * dot
    return dipolar, exchange


def spectrum(H, X):
    """Transition frequencies and normalized intensities of operator X."""
    energy, vec = np.linalg.eigh(H)
    weight = np.abs(vec.conj().T @ X @ vec) ** 2
    freq = energy[:, None] - energy[None, :]
    return freq.ravel(), (weight / weight.sum()).ravel()


def moment(H, X, n):
    freq, weight = spectrum(H, X)
    return float(np.sum(weight * freq ** n))


def norm2(A):
    return float(np.sum(np.abs(A) ** 2))


def random_couplings(rng, n):
    a = np.triu(rng.normal(size=(n, n)), 1)
    return a + a.T


def triple_terms(bjk, bkl, blj, Jjk, Jkl, Jlj):
    """Spin-1/2 three-spin parts of N*M4: dipolar part, exchange part."""
    pj, pk, pl = bjk * blj, bjk * bkl, bkl * blj
    al, aj, ak = Jjk * (blj - bkl), Jkl * (bjk - blj), Jlj * (bkl - bjk)
    total = pj + pk + pl
    dip = 9 / 16 * sum((3 * p + total) ** 2 + (3 * p - total) ** 2
                       for p in (pj, pk, pl))
    exch = 9 / 8 * ((al - aj) ** 2 + (aj - ak) ** 2 + (ak - al) ** 2)
    return dip, exch


rng = np.random.default_rng(7)

# ---------- like spins: exact spectra against the moment formulas ----------
print("Like-spin clusters, random couplings (arbitrary frequency unit):")
for s, n in ((0.5, 5), (1.0, 3)):
    ops = spin_operators([s] * n)
    Ix = sum(o[0] for o in ops)
    b, J = random_couplings(rng, n), 2 * random_couplings(rng, n)
    Hd, Hex = build_like(ops, b, J)
    m2_formula = 3 * s * (s + 1) * np.sum(b ** 2) / n
    m2_0, m4_0 = moment(Hd, Ix, 2), moment(Hd, Ix, 4)
    rise = 3 * norm2(Hex @ Hd - Hd @ Hex) / norm2(Ix)
    assert np.isclose(m2_0, m2_formula, rtol=1e-9)
    for sign in (1, -1):
        m2_J = moment(Hd + sign * Hex, Ix, 2)
        m4_J = moment(Hd + sign * Hex, Ix, 4)
        assert np.isclose(m2_J, m2_0, rtol=1e-9)
        assert np.isclose(m4_J - m4_0, rise, rtol=1e-8) and rise > 0
    print(f" spin {s}, N={n}: M2 without J {m2_0:.4f}, with J {m2_J:.4f}")
    print(f"   M4 without J {m4_0:.3f}, with J {m4_J:.3f}, rise {rise:.3f}")
    if s == 0.5:
        site_m2 = 9 / 4 * np.sum(b ** 2, axis=1)
        dip_sum, exch_sum = np.mean(site_m2 ** 2), 0.0
        for j, k, l in combinations(range(n), 3):
            d, e = triple_terms(b[j, k], b[k, l], b[l, j],
                                J[j, k], J[k, l], J[l, j])
            dip_sum += d / n
            exch_sum += e / n
        assert np.isclose(dip_sum, m4_0, rtol=1e-8)
        assert np.isclose(exch_sum, rise, rtol=1e-8)
        # control: an anisotropic (zz only) coupling does change M2
        Hzz = sum(J[j, k] * ops[j][2] @ ops[k][2]
                  for j, k in combinations(range(n), 2))
        assert abs(moment(Hd + Hzz, Ix, 2) / m2_0 - 1) > 0.01

# an isolated pair: no rise for spin 1/2, a rise for spin 1
pair = np.array([[0.0, 1.0], [1.0, 0.0]])
print("Isolated pair, b=1, J=3: M4 without J, with J")
for s in (0.5, 1.0):
    ops = spin_operators([s, s])
    Ix = ops[0][0] + ops[1][0]
    Hd, Hex = build_like(ops, pair, 3 * pair)
    before, after = moment(Hd, Ix, 4), moment(Hd + Hex, Ix, 4)
    assert np.isclose(before, after) if s == 0.5 else after > 1.01 * before
    print(f" spin {s}: {before:.4f}, {after:.4f}")

# ---------- narrowing seen in exact spectra of 8-spin clusters ----------
n = 8
ops = spin_operators([0.5] * n)
Ix = sum(o[0] for o in ops)
exchange_scales = (0, 10, 30)
half_weight = np.zeros(len(exchange_scales))
samples = 4
for _ in range(samples):
    b = random_couplings(rng, n)
    b -= b.sum() / (n * (n - 1)) * (1 - np.eye(n))   # zero mean coupling
    b /= np.sqrt(9 / 4 * np.sum(b ** 2) / n)         # makes M2 = 1
    Hd, Hex = build_like(ops, b, random_couplings(rng, n))
    for i, scale in enumerate(exchange_scales):
        freq, weight = spectrum(Hd + scale * Hex, Ix)
        assert np.isclose(np.sum(weight * freq ** 2), 1, rtol=1e-7)
        order = np.argsort(np.abs(freq))
        place = np.searchsorted(np.cumsum(weight[order]), 0.5)
        half_weight[i] += np.abs(freq[order][place]) / samples
assert half_weight[2] < 0.7 * half_weight[0]
print("8-spin clusters with M2=1 (mean of", samples, "samples):")
for scale, width in zip(exchange_scales, half_weight):
    print(f" rms J = {scale:2d} sqrt(M2): half the intensity lies within "
          f"+-{width:.3f} sqrt(M2)")

# ---------- unlike spins: full exchange, explicit Larmor frequencies -------
spins = [0.5, 0.5, 1.0, 1.0]                         # I, I, S, S
ops = spin_operators(spins)
larmor_I, larmor_S = 1.0e5, 6.0e4
c = rng.normal(size=(2, 2))
J_IS = 3 * rng.normal(size=(2, 2))
b_II, b_SS, J_II, J_SS = 0.8, 0.6, 1.7, -1.1


def unlike_m2(J_matrix):
    H = larmor_I * (ops[0][2] + ops[1][2]) + larmor_S * (ops[2][2] + ops[3][2])
    for (p, q, bb, jj) in ((0, 1, b_II, J_II), (2, 3, b_SS, J_SS)):
        dot = scalar_product(ops[p], ops[q])
        H = H + bb * (3 * ops[p][2] @ ops[q][2] - dot) + jj * dot
    for j in range(2):
        for k in range(2):
            H = H + c[j, k] * ops[j][2] @ ops[2 + k][2]
            H = H + J_matrix[j, k] * scalar_product(ops[j], ops[2 + k])
    freq, weight = spectrum(H, ops[0][0] + ops[1][0])
    near = np.abs(freq - larmor_I) < 1e3
    offset = freq[near] - larmor_I
    return np.sum(weight[near] * offset ** 2) / np.sum(weight[near])


print("Unlike spins (two I=1/2, two S=1), M2 of I: spectrum, formula")
for label, J_matrix in (("J=0", 0 * J_IS), ("random J", J_IS), ("J=-c", -c)):
    exact = unlike_m2(J_matrix)
    formula = 9 / 4 * b_II ** 2 + 2 / 3 * np.sum((c + J_matrix) ** 2) / 2
    assert np.isclose(exact, formula, rtol=1e-3)
    print(f" {label}: {exact:.4f}, {formula:.4f}")
assert unlike_m2(-c) < unlike_m2(0 * c)              # exchange can subtract

# ---------- worked example: simple cubic lattice, all values in kHz --------
gamma_I, gamma_S = 2 * np.pi * 25e6, 2 * np.pi * 20e6    # rad/s/T
a = 0.35e-9                                              # m
field_T = 5.0
prefactor = const.mu_0 / (4 * np.pi) * const.hbar / a ** 3 / (2 * np.pi) / 1e3
dip_II, dip_IS = prefactor * gamma_I ** 2, prefactor * gamma_I * gamma_S


def angular(d, axis=(0, 0, 1)):
    """(1 - 3 cos^2)/r^3 for displacements d in lattice units; 0 at d=0."""
    axis = np.array(axis) / np.linalg.norm(axis)
    r2 = np.sum(d * d, axis=-1).astype(float)
    safe = np.where(r2 > 0, r2, 1.0)
    return np.where(r2 > 0, (1 - 3 * (d @ axis) ** 2 / safe) / safe ** 1.5, 0)


def box(R):
    g = np.arange(-R, R + 1)
    d = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    return d[np.any(d != 0, axis=1)]


def neighbour(d):
    return (np.sum(d * d, axis=-1) == 1).astype(float)


def lattice_triples(R):
    """Three-spin parts of M4 per site: dipolar (kHz^4), exchange at J=1."""
    sites = box(R)
    b0, J0 = dip_II / 2 * angular(sites), neighbour(sites)
    dip, exch = 0.0, 0.0
    for i, site in enumerate(sites):
        diff = sites - site
        d, e = triple_terms(b0[i], dip_II / 2 * angular(diff), b0,
                            J0[i], neighbour(diff), J0)
        d[i] = e[i] = 0.0                             # coincident sites
        dip += d.sum() / 6
        exch += e.sum() / 6
    return dip, exch


far = box(15)
M2 = 9 / 4 * np.sum((dip_II / 2 * angular(far)) ** 2)
dip4, exch4 = lattice_triples(4)
dip5, exch5 = lattice_triples(5)
assert abs(dip4 / dip5 - 1) < 0.01 and abs(exch4 / exch5 - 1) < 0.01


def memory_line(nu, M2, nu_e):
    """Line for a Gaussian memory function K(t)=M2 exp(-nu_e^2 t^2/2)."""
    K = M2 * np.sqrt(np.pi / 2) / nu_e * wofz(-nu / (np.sqrt(2) * nu_e))
    return np.real(1 / (1j * nu + K)) / np.pi


print("Simple cubic lattice, spin 1/2, field along [001]:")
print(f" gamma_I/2pi = {gamma_I/2/np.pi/1e6:.1f} MHz/T, a = {a*1e9:.2f} nm")
print(f" dipolar constant mu0 gamma^2 hbar/(4 pi a^3)/2pi = {dip_II:.4f} kHz")
print(f" M2 = {M2:.4f} kHz^2, sqrt(M2) = {np.sqrt(M2):.4f} kHz")
print(f" M4 at J=0 = {M2**2 + dip5:.3f} kHz^4")
print(f" exchange rise of M4 divided by J^2 = {exch5:.4f} kHz^2")
gauss_width = np.sqrt(2 * np.log(2) * M2)
print(f" J=0: M4/M2^2 = {1 + dip5/M2**2:.3f}, "
      f"Gaussian-line half-width {gauss_width:.3f} kHz")
widths = [gauss_width]
for J in (5.0, 10.0, 20.0):
    M4 = M2 ** 2 + dip5 + exch5 * J ** 2
    nu_e = np.sqrt((M4 - M2 ** 2) / M2)
    half = memory_line(0.0, M2, nu_e) / 2
    width = brentq(lambda v: memory_line(v, M2, nu_e) - half, 0, nu_e)
    limit = np.sqrt(np.pi / 2) * M2 / nu_e
    widths.append(width)
    # the model line must carry the moments it was built from
    nu = np.linspace(-10 * nu_e, 10 * nu_e, 400001)
    line, step = memory_line(nu, M2, nu_e), nu[1] - nu[0]
    for power, expected in ((0, 1.0), (2, M2), (4, M4)):
        assert np.isclose(np.sum(line * nu ** power) * step, expected,
                          rtol=1e-4)
    print(f" J={J:.0f} kHz: M4 = {M4:.1f} kHz^4, M4/M2^2 = {M4/M2**2:.2f}, "
          f"nu_e = {nu_e:.3f} kHz")
    print(f"   half-width {width:.4f} kHz, Lorentzian limit {limit:.4f} kHz")
assert np.all(np.diff(widths) < 0)
assert abs(widths[-1] / limit - 1) < 0.05
assert 0.45 < widths[-1] / widths[-2] < 0.56

# alternating I and S sites: nearest neighbours are unlike
odd = np.sum(far, axis=1) % 2 == 1
like_part = 9 / 4 * np.sum((dip_II / 2 * angular(far[~odd])) ** 2)
c_far, nn = dip_IS * angular(far[odd]), neighbour(far[odd])
unlike_0 = np.sum(c_far ** 2) / 4
print("Alternating I and S (both spin 1/2) on the same lattice:")
print(f" gamma_S/2pi = {gamma_S/2/np.pi/1e6:.1f} MHz/T; Larmor difference at "
      f"{field_T:.0f} T = {(gamma_I-gamma_S)*field_T/2/np.pi/1e6:.1f} MHz")
print(f" M2 of I from I spins {like_part:.4f}, from S dipoles "
      f"{unlike_0:.4f} kHz^2")
for J in (0.0, 5.0, 10.0, 20.0):
    total = like_part + np.sum((c_far + J * nn) ** 2) / 4
    assert np.isclose(total - like_part - unlike_0, 1.5 * J ** 2, atol=1e-8)
    print(f" J={J:.0f} kHz: M2 = {total:.3f} kHz^2, "
          f"sqrt(M2) = {np.sqrt(total):.3f} kHz")
# the dipole-exchange cross term vanishes for a tilted field as well
tilted = dip_IS * angular(far[odd], (1, 2, 3))
assert abs(np.sum(tilted * nn)) < 1e-10 and np.max(np.abs(tilted * nn)) > 0.1

print("PASS")
```

It prints:

```
Like-spin clusters, random couplings (arbitrary frequency unit):
 spin 0.5, N=5: M2 without J 5.5055, with J 5.5055
   M4 without J 60.607, with J 129.259, rise 68.652
 spin 1.0, N=3: M2 without J 7.6409, with J 7.6409
   M4 without J 107.173, with J 153.922, rise 46.749
Isolated pair, b=1, J=3: M4 without J, with J
 spin 0.5: 5.0625, 5.0625
 spin 1.0: 45.0000, 126.0000
8-spin clusters with M2=1 (mean of 4 samples):
 rms J =  0 sqrt(M2): half the intensity lies within +-0.760 sqrt(M2)
 rms J = 10 sqrt(M2): half the intensity lies within +-0.114 sqrt(M2)
 rms J = 30 sqrt(M2): half the intensity lies within +-0.083 sqrt(M2)
Unlike spins (two I=1/2, two S=1), M2 of I: spectrum, formula
 J=0: 3.3335, 3.3335
 random J: 3.4267, 3.4267
 J=-c: 1.4400, 1.4400
Simple cubic lattice, spin 1/2, field along [001]:
 gamma_I/2pi = 25.0 MHz/T, a = 0.35 nm
 dipolar constant mu0 gamma^2 hbar/(4 pi a^3)/2pi = 0.9659 kHz
 M2 = 7.0094 kHz^2, sqrt(M2) = 2.6475 kHz
 M4 at J=0 = 104.189 kHz^4
 exchange rise of M4 divided by J^2 = 22.3559 kHz^2
 J=0: M4/M2^2 = 2.121, Gaussian-line half-width 3.117 kHz
 J=5 kHz: M4 = 663.1 kHz^4, M4/M2^2 = 13.50, nu_e = 9.359 kHz
   half-width 1.0200 kHz, Lorentzian limit 0.9387 kHz
 J=10 kHz: M4 = 2339.8 kHz^4, M4/M2^2 = 47.62, nu_e = 18.077 kHz
   half-width 0.4966 kHz, Lorentzian limit 0.4860 kHz
 J=20 kHz: M4 = 9046.6 kHz^4, M4/M2^2 = 184.13, nu_e = 35.828 kHz
   half-width 0.2465 kHz, Lorentzian limit 0.2452 kHz
Alternating I and S (both spin 1/2) on the same lattice:
 gamma_S/2pi = 20.0 MHz/T; Larmor difference at 5 T = 25.0 MHz
 M2 of I from I spins 0.5652, from S dipoles 1.8330 kHz^2
 J=0 kHz: M2 = 2.398 kHz^2, sqrt(M2) = 1.549 kHz
 J=5 kHz: M2 = 39.898 kHz^2, sqrt(M2) = 6.317 kHz
 J=10 kHz: M2 = 152.398 kHz^2, sqrt(M2) = 12.345 kHz
 J=20 kHz: M2 = 602.398 kHz^2, sqrt(M2) = 24.544 kHz
PASS
```
